# The neutral 180-degree ferroelectric domain wall: profile and energy, derived twice: a program that tests the result

```python
"""Neutral 180-degree ferroelectric domain wall.

Energy density: f(P) + (g/2)(dP/dx)^2, f = -(a/2)P^2 + (b/4)P^4.
P: polarization parallel to the wall; x: distance along the wall normal.
Result under test: P = P0 tanh(x/delta), P0 = sqrt(a/b),
delta = sqrt(2g/a), energy per area = (2 sqrt2/3) sqrt(g) a^1.5 / b.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf


def landau(P, a, b):
    return -0.5 * a * P**2 + 0.25 * b * P**4


def wall_formula(a, b, g):
    """Derived half-width delta and energy per area."""
    return np.sqrt(2 * g / a), 2 * np.sqrt(2) / 3 * np.sqrt(g) * a**1.5 / b


def path_energy(density, P_end, g):
    """Integral of sqrt(2 g excess density) between the two domains."""
    def integrand(P):
        return np.sqrt(2 * g * max(density(P) - density(P_end), 0.0))
    return 2 * quad(integrand, 0, P_end, epsabs=0, epsrel=1e-9)[0]


def relax_wall(a, b, g, spacing, site_centred=True):
    """Minimize the energy of an odd wall on a row of planes.

    Only the positive half is varied. Returns positions, P/P0, total
    energy per area and its gradient part.
    """
    P_end = np.sqrt(a / b)
    length = np.sqrt(g / a)
    n = int(np.ceil(15 * length / spacing))
    offset = 1.0 if site_centred else 0.5
    x = (np.arange(n) + offset) * spacing
    link = 1.0 if site_centred else 2.0
    stiffness = g * P_end**2 / spacing
    scale = a * P_end**2 * length
    K = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    K[0, 0] = 1 + link

    def parts(p):
        local = 2 * spacing * np.sum(
            landau(p * P_end, a, b) - landau(P_end, a, b))
        if site_centred:
            local -= spacing * landau(P_end, a, b)
        gradient = stiffness * (link * p[0]**2 + np.sum(np.diff(p)**2)
                                + (1 - p[-1])**2)
        return local, gradient

    def slope(p):
        P = p * P_end
        force = 2 * spacing * P_end * (-a * P + b * P**3)
        force = force + 2 * stiffness * (K @ p)
        force[-1] -= 2 * stiffness
        return force

    ramp = np.minimum(x / (4 * length), 1.0)
    found = minimize(lambda p: sum(parts(p)) / scale, ramp,
                     jac=lambda p: slope(p) / scale, method="L-BFGS-B",
                     options={"maxiter": 5000, "maxfun": 10000,
                              "ftol": 1e-15, "gtol": 1e-8})
    p = found.x
    for _ in range(12):
        curvature = 2 * spacing * P_end**2 * (-a + 3 * b * (p * P_end)**2)
        step = np.linalg.solve(np.diag(curvature) + 2 * stiffness * K,
                               slope(p))
        p = p - step
    assert np.max(np.abs(step)) < 1e-10
    local, gradient = parts(p)
    return x, p, local + gradient, gradient


# Example inputs: round illustrative values, not those of a given material.
P0, a, g = 0.50, 3.0e8, 1.0e-10
b = a / P0**2
delta, sigma = wall_formula(a, b, g)

# Relaxed profiles against the formula, for different coefficients.
for qa, qb, qg in ((a, b, g), (2.3 * a, 0.7 * b, g), (a, 3 * b, 4 * g)):
    width, energy = wall_formula(qa, qb, qg)
    h = 0.05
    x, p, total, gradient = relax_wall(qa, qb, qg, h * width)
    assert np.max(np.abs(p - np.tanh(x / width))) < 1e-3
    assert abs(total / energy - 1) < 2e-4
    assert abs(gradient / total - 0.5) < 5e-4
    assert abs((total / energy - 1) / (-h**2 / 30) - 1) < 0.05
assert abs(path_energy(lambda P: landau(P, a, b), P0, g) / sigma - 1) < 1e-7

# Completed-square identity on a profile that is not a solution.
x = np.linspace(-14 * delta, 14 * delta, 8001)
dx = x[1] - x[0]
w = 1.7 * delta
bell = np.exp(-(x / w)**2)
trial = P0 * (erf(x / w) + 0.6 * bell)
trial_slope = P0 * bell * (2 / np.sqrt(np.pi) - 1.2 * x / w) / w
assert np.min(trial_slope) < 0
trial_energy = dx * np.sum(landau(trial, a, b) - landau(P0, a, b)
                           + 0.5 * g * trial_slope**2)
square = 0.5 * g * dx * np.sum(
    (trial_slope - np.sqrt(b / (2 * g)) * (P0**2 - trial**2))**2)
assert abs((trial_energy - square) / sigma - 1) < 1e-7

# Spectrum of small changes around the numerically relaxed wall.
h = 0.05 * delta
_, p, _, _ = relax_wall(a, b, g, h)
P_wall = P0 * np.concatenate((-p[::-1], [0.0], p))


def lowest_modes(coupling):
    diagonal = 2 * g / h**2 - a + coupling * P_wall**2
    off = np.full(len(P_wall) - 1, -g / h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 2)) / a


modes = lowest_modes(3 * b)
assert abs(modes[0]) < 1e-3
assert abs(modes[1] - 1.5) < 0.01
assert 1.99 < modes[2] < 2.1
bloch_low = lowest_modes(2.9 * b)[0]
bloch_high = lowest_modes(3.1 * b)[0]
assert bloch_low < -0.005 and bloch_high > 0.005

# Intrinsic coercive field from the largest restoring field.
P_grid = np.linspace(0, P0, 20001)
coercive = np.max(a * P_grid - b * P_grid**3)
assert abs(coercive / (2 * a * P0 / (3 * np.sqrt(3))) - 1) < 1e-6

# Elastic clamping by the neighbouring domains, isotropic elasticity.
young, poisson, Q11, Q12 = 100e9, 0.30, 0.09, -0.03
b_elastic = (2 * young / (1 - poisson**2)
             * (Q11**2 + Q12**2 + 2 * poisson * Q11 * Q12))
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def elastic_energy(normal_percent):
    strain = np.array([normal_percent / 100, Q12 * P0**2, Q11 * P0**2])
    return 0.5 * lame * np.sum(strain)**2 + shear * np.sum(strain**2)


elastic_min = minimize_scalar(elastic_energy).fun
assert abs(elastic_min / (b_elastic * P0**4 / 4) - 1) < 1e-6
stiffening = 1 + b_elastic / b
a_cl, b_cl = a * stiffening, b * stiffening
delta_cl, sigma_cl = wall_formula(a_cl, b_cl, g)
sigma_cl_path = path_energy(
    lambda P: landau(P, a, b) + b_elastic / 4 * (P0**2 - P**2)**2, P0, g)
assert abs(sigma_cl_path / sigma_cl - 1) < 1e-7
assert abs(sigma_cl / sigma / np.sqrt(stiffening) - 1) < 1e-10

# Discrete lattice planes, without and with elastic clamping.
plane = 0.40e-9
site = relax_wall(a, b, g, plane, True)[2]
bond = relax_wall(a, b, g, plane, False)[2]
site_cl = relax_wall(a_cl, b_cl, g, plane, True)[2]
bond_cl = relax_wall(a_cl, b_cl, g, plane, False)[2]

# Sextic term supplying half of the force that balances a*P0 at P0.
b_half, c_half = 0.5 * a / P0**2, 0.5 * a / P0**4
sigma_sextic = path_energy(
    lambda P: landau(P, a, b_half) + c_half * P**6 / 6, P0, g)

# Temperature of use, with a proportional to T0 - T.
T0, T_room, T_hot = 700.0, 300.0, 358.0
a_hot = a * (T0 - T_hot) / (T0 - T_room)
P_hot = np.sqrt(a_hot / b)
sigma_hot = path_energy(lambda P: landau(P, a_hot, b), P_hot, g)
curie = (T0 - T_room) / (const.epsilon_0 * a)

# Shorted gate stack, frozen polarization, no interface charge.
film, oxide, eps_back, eps_oxide = 20e-9, 1e-9, 10.0, 3.9
matrix = np.array([[film, oxide],
                   [-const.epsilon_0 * eps_back,
                    const.epsilon_0 * eps_oxide]])
E_film, E_oxide = np.linalg.solve(matrix, np.array([0.0, P0]))
closed = P0 * film / (const.epsilon_0 * (eps_oxide * film + eps_back * oxide))
assert abs(E_oxide / closed - 1) < 1e-10
breakdown = 1.0e9
compensated = 1 - breakdown / E_oxide
E_film_limit = breakdown * oxide / film
head_field = P0 / (const.epsilon_0 * eps_back)

MV_cm, nm, mJ = 1e8, 1e-9, 1e-3
print(f"Input P0 = {P0 * 100:.1f} uC/cm2")
print(f"Input a = {a:.2e} V m/C; g = {g:.2e} V m3/C")
print(f"Quartic coefficient b = {b:.3e} V m5/C3")
print(f"Energy barrier a P0^2/4 = {a * P0**2 / 4 / 1e6:.2f} MJ/m3")
print(f"Half-width delta = {delta / nm:.4f} nm")
print(f"Width 2 delta = {2 * delta / nm:.3f} nm")
print(f"Width from -0.9 P0 to 0.9 P0 = {2*delta*np.arctanh(.9)/nm:.3f} nm")
for pos in (0.4, 0.8, 1.6):
    value = P0 * np.tanh(pos * nm / delta) * 100
    print(f"P at x = {pos:.1f} nm: {value:.2f} uC/cm2")
print(f"Wall energy = {sigma / mJ:.2f} mJ/m2")
print(f"Wall energy = {sigma * nm**2 / const.e:.4f} eV/nm2")
print(f"Relaxed grid: lowest modes / a = {modes[0]:.5f}, {modes[1]:.4f}, "
      f"{modes[2]:.4f}")
print(f"Bloch mode / a at h = 2.9 b, 3.1 b: {bloch_low:.4f}, {bloch_high:.4f}")
print(f"Trial profile energy = {trial_energy / mJ:.2f} mJ/m2")
print(f"Trial squared remainder = {square / mJ:.2f} mJ/m2")
print(f"Intrinsic coercive field = {coercive / MV_cm:.3f} MV/cm")
print(f"Elastic inputs: Y = {young/1e9:.0f} GPa, nu = {poisson:.2f}")
print(f"Elastic inputs: Q11 = {Q11:.2f}, Q12 = {Q12:.2f} m4/C2")
print(f"Elastic quartic b_el = {b_elastic:.3e} V m5/C3")
print(f"Clamping factor sqrt(1+b_el/b) = {np.sqrt(stiffening):.3f}")
print(f"Clamped half-width = {delta_cl / nm:.3f} nm")
print(f"Clamped wall energy = {sigma_cl / mJ:.2f} mJ/m2")
print(f"Lattice plane spacing = {plane / nm:.2f} nm")
print(f"Lattice energy shift, unclamped = {100*(bond/sigma-1):.2f} %")
print(f"Lattice energy shift, clamped = {100*(bond_cl/sigma_cl-1):.2f} %")
print(f"Site minus bond energy, unclamped = {(site-bond)/mJ:.2e} mJ/m2")
print(f"Site minus bond energy, clamped = {(site_cl-bond_cl)/mJ:.2e} mJ/m2")
print(f"Half-sextic wall energy = {sigma_sextic / mJ:.2f} mJ/m2")
print(f"Half-sextic energy change = {100*(sigma_sextic/sigma-1):.1f} %")
print(f"Temperatures T0, room, hot = {T0:.0f}, {T_room:.0f}, {T_hot:.0f} K")
print(f"Implied Curie constant = {curie:.3e} K")
print(f"Hot P0 = {P_hot * 100:.2f} uC/cm2")
print(f"Hot half-width = {wall_formula(a_hot, b, g)[0] / nm:.3f} nm")
print(f"Hot wall energy = {sigma_hot / mJ:.2f} mJ/m2")
print(f"Hot energy change = {100 * (sigma_hot / sigma - 1):.1f} %")
print(f"Film, oxide thickness = {film/nm:.0f}, {oxide/nm:.0f} nm")
print(f"Background, oxide permittivity = {eps_back:.1f}, {eps_oxide:.1f}")
print(f"Uncompensated oxide field, frozen P = {E_oxide / MV_cm:.1f} MV/cm")
print(f"Uncompensated film field, frozen P = {E_film / MV_cm:.2f} MV/cm")
print(f"Rough oxide breakdown input = {breakdown / MV_cm:.0f} MV/cm")
print(f"Compensation at breakdown limit, frozen P = {100*compensated:.1f} %")
print(f"Film field size at that limit = {E_film_limit / MV_cm:.2f} MV/cm")
print(f"Head-to-head wall field, frozen P = {head_field/MV_cm:.1f} MV/cm")
print("tests ok")
```

It prints:

```
Input P0 = 50.0 uC/cm2
Input a = 3.00e+08 V m/C; g = 1.00e-10 V m3/C
Quartic coefficient b = 1.200e+09 V m5/C3
Energy barrier a P0^2/4 = 18.75 MJ/m3
Half-width delta = 0.8165 nm
Width 2 delta = 1.633 nm
Width from -0.9 P0 to 0.9 P0 = 2.404 nm
P at x = 0.4 nm: 22.71 uC/cm2
P at x = 0.8 nm: 37.65 uC/cm2
P at x = 1.6 nm: 48.05 uC/cm2
Wall energy = 40.82 mJ/m2
Wall energy = 0.2548 eV/nm2
Relaxed grid: lowest modes / a = 0.00000, 1.4998, 2.0145
Bloch mode / a at h = 2.9 b, 3.1 b: -0.0202, 0.0198
Trial profile energy = 42.33 mJ/m2
Trial squared remainder = 1.51 mJ/m2
Intrinsic coercive field = 0.577 MV/cm
Elastic inputs: Y = 100 GPa, nu = 0.30
Elastic inputs: Q11 = 0.09, Q12 = -0.03 m4/C2
Elastic quartic b_el = 1.622e+09 V m5/C3
Clamping factor sqrt(1+b_el/b) = 1.534
Clamped half-width = 0.532 nm
Clamped wall energy = 62.61 mJ/m2
Lattice plane spacing = 0.40 nm
Lattice energy shift, unclamped = -0.83 %
Lattice energy shift, clamped = -2.24 %
Site minus bond energy, unclamped = 5.97e-04 mJ/m2
Site minus bond energy, clamped = 2.23e-01 mJ/m2
Half-sextic wall energy = 45.32 mJ/m2
Half-sextic energy change = 11.0 %
Temperatures T0, room, hot = 700, 300, 358 K
Implied Curie constant = 1.506e+05 K
Hot P0 = 46.23 uC/cm2
Hot half-width = 0.883 nm
Hot wall energy = 32.28 mJ/m2
Hot energy change = -20.9 %
Film, oxide thickness = 20, 1 nm
Background, oxide permittivity = 10.0, 3.9
Uncompensated oxide field, frozen P = 128.3 MV/cm
Uncompensated film field, frozen P = -6.42 MV/cm
Rough oxide breakdown input = 10 MV/cm
Compensation at breakdown limit, frozen P = 92.2 %
Film field size at that limit = 0.50 MV/cm
Head-to-head wall field, frozen P = 56.5 MV/cm
tests ok
```
